# Comment on taking free hydrogen atoms from stretched restricted Hartree-Fock H2

**The argument under review.** The manuscript needs the energy of a free hydrogen atom as the reference for hydrogen adsorbed on a growing film. It reasons as follows. Restricted Hartree-Fock (RHF) gives a bound H2 molecule with a sensible bond. At large separation the atoms no longer interact. Half the RHF energy of a widely stretched molecule is therefore the energy of one neutral atom. A footnote adds that, if anything did go wrong, the molecule would end as H$^+$ and H$^-$.

The second sentence is true of hydrogen. The third does not follow, because the form of the RHF wavefunction is fixed before the atoms are separated. The footnote is also wrong. I use hartree atomic units, fixed nuclei and no relativity. "RHF" means the closed-shell singlet, with both electrons in one spatial orbital.

## What the wavefunction contains

Let $a$ and $b$ be real, normalized 1s functions on the two atoms, with overlap $S=\langle a|b\rangle$. In this minimal basis the even orbital is $g=(a+b)/\sqrt{2(1+S)}$, and the spatial wavefunction is

$$g(1)g(2)=\frac{[aa+bb]+[ab+ba]}{2(1+S)},$$

where $ab$ means $a(1)b(2)$. The first bracket is ionic, with both electrons on one atom; the second is covalent. Their squared norms are equal: $\langle aa+bb|aa+bb\rangle=2+2S^2$ and $\langle ab+ba|ab+ba\rangle=2+2S^2$. With the normalized structures $\Phi_{\rm ion}$ and $\Phi_{\rm cov}$,

$$gg=\frac{\sqrt{2(1+S^2)}}{2(1+S)}\,(\Phi_{\rm ion}+\Phi_{\rm cov}).$$

The amplitudes are equal at every distance $R$; stretching the bond changes $S$ but not their ratio.

"Weight" needs care when structures overlap. The overlap of the brackets consists of four terms, each equal to $S$, so $\langle\Phi_{\rm ion}|\Phi_{\rm cov}\rangle=2S/(1+S^2)$. The squared projection of $gg$ on either structure is then

$$\frac{1+S^2}{2(1+S)^2}\left[1+\frac{2S}{1+S^2}\right]^2=\frac{(1+S)^2}{2(1+S^2)}.$$

At $R=1.4$ bohr, where $S=0.753$, this is 0.98 for both: near equilibrium the two structures are almost the same function. A division that adds to one uses symmetrically orthogonalized orbitals $\bar a,\bar b$. By mirror symmetry $g=(\bar a+\bar b)/\sqrt2$, so the ionic and covalent weights are each $1/2$.

A larger basis does not remove this feature. Each electron in an even orbital has probability $1/2$ of lying on a given side of the midplane, and in the product $g(1)g(2)$ the two positions are independent. Hence

$$P_{\rm same\ side}=\tfrac14+\tfrac14=\tfrac12 .$$

The number of electrons on one side is 0, 1 or 2 with probabilities $\tfrac14,\tfrac12,\tfrac14$. Its mean is 1, so each side is neutral on average, but its variance is $\tfrac12$. Two separated neutral atoms have variance zero. A vanishing mean charge therefore does not show that the dissociation is correct.

## The energy at large separation

With $h$ the one-electron Hamiltonian including both nuclei,

$$E_{\rm RHF}=2\langle g|h|g\rangle+(gg|gg)+\frac1R .$$

At large $R$, every term containing the product $a(\mathbf r)b(\mathbf r)$ is exponentially small. A spherical charge acts on a distant point as if it sat at its centre, so

$$\langle g|h|g\rangle\to\langle a|h|a\rangle\to E_{\rm H}-\frac1R,$$

$$(gg|gg)\to\tfrac14\left[(aa|aa)+(bb|bb)+2(aa|bb)\right]=\tfrac12\left(U+\frac1R\right),$$

with $U=(aa|aa)$. Adding the pieces gives

$$E_{\rm RHF}\to 2E_{\rm H}-\frac2R+\frac U2+\frac1{2R}+\frac1R=2E_{\rm H}+\frac U2-\frac1{2R}.$$

This is the mean of the covalent energy, $2E_{\rm H}$, and the ionic energy, $2E_{\rm H}+U-1/R$. The tail $-1/(2R)$ is half the attraction of an ion pair, and neutral atoms have no such term.

For the exact 1s function the radial density is $4r^2e^{-2r}$, and the charge inside radius $r$ is $Q(r)=1-e^{-2r}(1+2r+2r^2)$. Of two electrons, the outer one feels the potential $Q(r)/r$ of the inner one. Either can be the outer one, which gives a factor 2:

$$U=8\int_0^\infty\left[re^{-2r}-(r+2r^2+2r^3)e^{-4r}\right]dr=8\left[\frac14-\frac1{16}-\frac1{16}-\frac3{64}\right]=\frac58 .$$

With $E_{\rm H}=-\tfrac12$ the limit is $-1+\tfrac5{16}=-0.6875$ hartree. It lies $0.3125$ hartree, or 8.50 eV, above two atoms. At $R=20$ bohr the formula gives $-0.7125$, and a numerical RHF calculation in the minimal basis, where the orbital cannot relax, gives $-0.7125$.

## Why it is not an ion pair

Let the doubly occupied orbital be $\cos\theta\,\bar a+\sin\theta\,\bar b$. At large $R$ its energy is

$$E(\theta)=2\left(E_{\rm H}-\frac1R\right)+U(\cos^4\theta+\sin^4\theta)+\frac{2\cos^2\theta\sin^2\theta}{R}+\frac1R .$$

Since $\cos^4\theta+\sin^4\theta=1-\tfrac12\sin^22\theta$ and $2\cos^2\theta\sin^2\theta=\tfrac12\sin^22\theta$,

$$E(\theta)=2E_{\rm H}+U-\frac1R-\tfrac12\left(U-\frac1R\right)\sin^22\theta .$$

The ion pair, $\theta=0$, is the maximum, and the evenly shared orbital, $\theta=45^\circ$, is a minimum. At $R=20$ bohr the two energies are $-0.425$ and $-0.712$ hartree. A scan from $0^\circ$ to $90^\circ$ in steps of $1^\circ$, at each of the six distances from 1.4 to 20 bohr in the numerical output, also has its lowest point at $45^\circ$.

Freedom in the orbital's shape does not rescue the footnote. With $n=\phi^2$, the kinetic energy of the pair is $\int|\nabla n|^2/(4n)$, which is convex in $n$; the nuclear attraction is linear, and the repulsion $(nn)$ is strictly convex. Averaging a lopsided density with its mirror image therefore lowers the energy. In a complete orbital space the RHF minimum is the symmetric one.

## Relaxing the orbital

For a 1s function with exponent $\zeta$, the kinetic energy per electron is $\zeta^2/2$, the attraction $-\zeta$, and the repulsion $5\zeta/8$. Without the tail,

$$E(\zeta)=2\left(\frac{\zeta^2}2-\zeta\right)+\frac{5\zeta}{16}=\zeta^2-\frac{27}{16}\zeta .$$

Setting $2\zeta=27/16$ gives $\zeta=27/32$ and $E=-(27/32)^2=-0.7119$ hartree. The orbital swells to reduce a repulsion that neutral atoms would not have. With a free radial shape one minimizes $2\langle h\rangle+\tfrac12(\phi\phi|\phi\phi)$ on a single atom; twelve s Gaussians give $-0.7154$ hartree. Relaxation recovers about 0.03 of the missing 0.31 hartree.

## What restores neutral atoms

Add the doubly occupied odd orbital $u=(\bar a-\bar b)/\sqrt2$. The configurations $gg$ and $uu$ differ in both electrons, so only the repulsion couples them, through $K=(gu|gu)$. Write $\Psi=\cos\alpha\,gg-\sin\alpha\,uu$ and $\Delta=(E_u-E_g)/2$, where $E_g$ and $E_u$ are the energies of the two configurations. Then

$$E(\alpha)=\frac{E_g+E_u}2-\Delta\cos2\alpha-K\sin2\alpha .$$

The minimum has $\sin2\alpha=K/\sqrt{\Delta^2+K^2}$ and energy $\tfrac12(E_g+E_u)-\sqrt{\Delta^2+K^2}$. In the orthogonalized orbitals $gg=(\Phi_{\rm ion}+\Phi_{\rm cov})/\sqrt2$ and $uu=(\Phi_{\rm ion}-\Phi_{\rm cov})/\sqrt2$. The ionic amplitude is thus $(\cos\alpha-\sin\alpha)/\sqrt2$, and its weight is

$$w_{\rm ion}=\tfrac12(1-\sin2\alpha)=\tfrac12\left(1-\frac K{\sqrt{\Delta^2+K^2}}\right).$$

At large $R$, $\Delta\to0$. The product $gu=(\bar a^2-\bar b^2)/2$ gives $K\to\tfrac14(2U-2/R)=\tfrac12(U-1/R)$. The energy becomes $E_g-K=2E_{\rm H}$: both the error $U/2$ and the false tail cancel, and $w_{\rm ion}\to0$. In the minimal basis this mixing is the full configuration interaction (CI):

| $R$ (bohr) | RHF (hartree) | CI (hartree) | $w_{\rm ion}$, CI |
|---|---|---|---|
| 1.4 | −1.0909 | −1.1065 | 0.390 |
| 4 | −0.8954 | −1.0128 | 0.059 |
| 10 | −0.7386 | −1.0000 | 0.000 |

The RHF weight is 0.500 in every row. At 1.4 bohr the correlated value is not far from it, mainly because the structures overlap. The purely covalent state $ab+ba=(1+S)\,gg-(1-S)\,uu$ has $\sin2\alpha=(1-S^2)/(1+S^2)$ and hence $w_{\rm ion}=S^2/(1+S^2)$, which is already 0.36 at this distance. A reasonable bond near equilibrium therefore says little about the stretched molecule. The cc-pVTZ basis shows the same trend: the CI same-side probability falls from 0.425 at 1.4 bohr to 0.107 at 4 bohr, while RHF stays at 0.500. At finite $R$ this probability also counts orbital tails that cross the midplane, so it measures ionic character only once the atoms are well separated.

Two single determinants also reach the right energy. The restricted triplet has the spatial part $(gu-ug)/\sqrt2=(\bar b\bar a-\bar a\bar b)/\sqrt2$, which has no ionic term; its energy at 20 bohr is $-1.0000$ hartree. The failure thus belongs to the closed-shell singlet, not to every restricted method.

Unrestricted Hartree-Fock lets the up-spin orbital $p$ and the down-spin orbital $q$ differ. For one up and one down spin, $S^2$ equals 1 plus the exchange of the spins. In the determinant that exchange has expectation value $-|\langle p|q\rangle|^2$, so $\langle S^2\rangle=1-|\langle p|q\rangle|^2$. At 10 bohr the energy is $-1.0000$ hartree but $\langle S^2\rangle=1.000$, where a singlet has 0: the state is an equal mixture of singlet and triplet.

## Consequence for the adsorption energies

For $n$ adsorbed atoms the manuscript uses

$$E_{\rm ads}=\frac{E({\rm film}+n{\rm H})-E({\rm film})}n-E_{\rm ref}.$$

In cc-pVTZ the RHF limit without its tail is $-0.7123$ hartree, and a separately computed atom has $-0.4998$. Half the former minus the latter is

$$-0.3562+0.4998=0.1436\ \text{hartree}=3.91\ \text{eV per H}.$$

With the film energies held fixed, a reference taken from this limit makes every adsorption energy too negative by this amount. At a finite distance large enough that the atoms no longer overlap, the tail lowers the reference by $1/(4R)$ per atom, so the error is somewhat smaller: at 20 bohr the reduction is 0.34 eV, which leaves about 3.6 eV. The same fault appears in the bond energy of H2, taken from $R=1.4$ bohr:

- RHF with separate atoms: $-0.9996+1.1330=0.133$ hartree, or 3.6 eV.
- RHF with the stretched molecule: $-0.7123+1.1330=0.421$ hartree, or 11.4 eV.
- CI: $-0.9996+1.1723=0.173$ hartree, or 4.7 eV.

The first value is too small relative to CI because RHF omits correlation in the molecule. The second is too large because of the false limit.

The measured bond energy is roughly 4.5 eV. The CI value less the harmonic zero-point energy, 0.28 eV from the curvature at 1.4 bohr, is 4.4 eV. CI is complete only within its basis, and going from cc-pVDZ to cc-pVTZ moved it by 0.21 eV. These effects are far smaller than 3.9 eV per atom. The stretched limit has a basis error of its own: cc-pVTZ lies 0.0031 hartree above the free-shape value, and adding diffuse functions (aug-cc-pVTZ) reduces this gap to 0.0004. On a real film the hydrogen atoms also share electrons with the surface. Nothing here gives the error of RHF for that part, and it must be assessed separately.

**Recommendation.** The reference should be an open-shell hydrogen atom computed on its own, in the same basis and by the same method as the film. Alternatively, adsorption can be referred to half an H2 molecule at its equilibrium distance, provided that the text says so and the method's error in the bond energy is stated. The footnote on ion pairs should be removed.

## Calculated quantities

```
E_H of the contracted 1s function = -0.49999 hartree
U = (aa|aa) = 0.6250 hartree
Minimal basis; energies in hartree, R in bohr; w = ionic weight
   R      S       E_RHF     E_CI    w_RHF   w_CI
  1.4  0.75295  -1.09093  -1.10654  0.500  0.39003
  2.0  0.58646  -1.08079  -1.10838  0.500  0.32392
  4.0  0.18927  -0.89535  -1.01277  0.500  0.05887
  6.0  0.04710  -0.79513  -1.00053  0.500  0.00311
 10.0  0.00201  -0.73862  -0.99999  0.500  0.00000
 20.0  0.00000  -0.71249  -0.99999  0.500  0.00000
Squared projection on each structure, R=1.4: 0.9805
R=20: predicted E_RHF = -0.71250 hartree
R=20: ion-pair energy = -0.42500 hartree
R=20: K = 0.28750 hartree
RHF limit, fixed 1s = -0.6875 hartree
Error of that limit = 0.3125 hartree = 8.50 eV
R=20: restricted triplet = -0.99999 hartree
UHF R= 4.0: E = -1.00269 hartree, <S^2> = 0.9305
UHF R=10.0: E = -0.99999 hartree, <S^2> = 1.0000
Best zeta = 0.84375, RHF limit = -0.71191 hartree
RHF limit, free radial shape = -0.71541 hartree
cc-pVTZ: probability of both electrons on one side
  R= 1.4 bohr: RHF 0.500, CI 0.425
  R= 4.0 bohr: RHF 0.500, CI 0.107
  R=10.0 bohr: RHF 0.500, CI 0.000
cc-pVTZ E at R=1.4: RHF -1.13296, CI -1.17233 hartree
cc-pVTZ H atom = -0.49981 hartree
cc-pVTZ RHF limit (tail removed) = -0.71233 hartree
Half-repulsion atom, cc-pVTZ = -0.71233 hartree
Its gap to the free radial shape: cc-pVTZ 0.00308 hartree
  same gap, aug-cc-pVTZ: 0.00036 hartree
Dissociation energy from R=1.4 bohr, cc-pVTZ:
  RHF, separate atoms  0.1333 hartree = 3.63 eV
  RHF, stretched H2    0.4206 hartree = 11.45 eV
  CI                   0.1727 hartree = 4.70 eV
Atom reference error = 0.1436 hartree = 3.91 eV per H
CI change, cc-pVDZ to cc-pVTZ = 0.21 eV
Harmonic zero-point energy = 0.28 eV
```
